\section*{Resistance of a Corbino Disc with One Drude Carrier Species, part 2}

We seek the resistance in a magnetic field of a uniform conducting sheet filling the annulus $a<r<b$, with ideal metal contacts on the whole inner and outer circles. The sheet holds $n$ electrons per unit area, with isotropic mass $m$ and relaxation time $\tau$. Collisions randomize the direction of motion, and an electron escapes them for a time $t$ with probability $e^{-t/\tau}$. A steady, uniform field $B$ points along $+z$. In Hartree atomic units, $\hbar=e=m_e=1$, the electron has charge $-1$; mobility times field is the same pure number in SI units.

Let $\mu=\tau/m$ be the mobility, $\sigma_0=n\mu$ the sheet conductivity without field, and $\beta=\mu B$. The drift velocity $\mathbf v$, current density $\mathbf J=-n\mathbf v$ and electric field $\mathbf E=-\nabla\Phi$ obey the local law
\begin{equation}
\frac{m\mathbf v}{\tau}=-(\mathbf E+\mathbf v\times\mathbf B),
\label{eq:drift}
\end{equation}
\begin{equation}
\mathbf E=\frac{1}{\sigma_0}\left(\mathbf J+\mu\,\mathbf J\times\mathbf B\right).
\label{eq:ohm}
\end{equation}
In polar coordinates $(r,\theta)$, and likewise with $(x,y)$ in their place,
\begin{align}
\sigma_0E_r&=J_r+\beta J_\theta, \label{eq:Er}\\
\sigma_0E_\theta&=J_\theta-\beta J_r, \label{eq:Et}\\
J_r&=\frac{\sigma_0}{1+\beta^2}\,(E_r-\beta E_\theta), \label{eq:Jr}\\
J_\theta&=\frac{\sigma_0}{1+\beta^2}\,(E_\theta+\beta E_r). \label{eq:Jt}
\end{align}

In the steady state $\nabla\cdot\mathbf J=0$. The contacts are held at $\Phi(a)=V$ and $\Phi(b)=0$, the total current is $I$, and $R=V/I$. In the closed (uncut) disc $E_\theta=0$ and $J_\theta=\beta J_r$, so
\begin{equation}
\boxed{R(B)=(1+\mu^2B^2)\,\frac{\ln(b/a)}{2\pi n\mu}} .
\label{eq:main}
\end{equation}
Solved for the mobility, this reads
\begin{equation}
\mu=\frac1B\sqrt{\frac{R(B)}{R(0)}-1}\, .
\label{eq:mobility}
\end{equation}
The circulating current $J_\theta$ produces the share $\beta^2/(1+\beta^2)$ of the heat. The current lines are spirals, with $\theta$ measured from the starting point on the inner ring:
\begin{equation}
r\frac{d\theta}{dr}=\frac{J_\theta}{J_r}=\beta
\quad\Rightarrow\quad
\theta=\beta\ln\frac ra .
\label{eq:spiral}
\end{equation}
Their length is
\begin{equation}
\int_a^b\sqrt{1+\left(r\,\frac{d\theta}{dr}\right)^2}\,dr=\sqrt{1+\beta^2}\,(b-a).
\label{eq:length}
\end{equation}

\subsection{A long bar of the same material}

Let current $I$ flow along $x$ in a bar of width $W$, far from its end contacts. The edges at $y=0$ and $y=W$ are insulating. The uniform flow $J_x=I/W$, $J_y=0$ satisfies continuity and both edge conditions. The Cartesian forms of \eqref{eq:Er} and \eqref{eq:Et} give
\begin{equation}
E_x=\frac{J_x}{\sigma_0},\qquad E_y=-\frac{\beta J_x}{\sigma_0},\qquad
\Phi(W)-\Phi(0)=\frac{\beta I}{\sigma_0}.
\label{eq:bar}
\end{equation}
Charge at the edges supplies the Hall field $E_y$, which cancels the sideways magnetic force. No transverse current flows, and probes along one edge find no magnetoresistance. In the same material and field, the bar suppresses the transverse current, while the disc suppresses the transverse field.

\subsection{A disc with one radial cut}

An insulating cut along one radius gives the disc an edge. No current crosses the cut, so $J_\theta=0$ there. To see what this does, set $s=\ln(r/a)$ and define $\tilde{\mathbf J}=r\mathbf J$ and $\tilde{\mathbf E}=r\mathbf E$. Since $r\,\partial_r=\partial_s$,
\begin{align}
\tilde E_s&=-\partial_s\Phi,\qquad \tilde E_\theta=-\partial_\theta\Phi,\\
\nabla\cdot\mathbf J&=\frac1r\partial_r(rJ_r)+\frac1r\partial_\theta J_\theta
=\frac1{r^2}\bigl(\partial_s\tilde J_s+\partial_\theta\tilde J_\theta\bigr).
\end{align}
Both fields are scaled by the same factor, so the local law is unchanged. The cut disc is therefore equivalent to a flat rectangle of length $L=\ln(b/a)$ and width $2\pi$, with contacts at its ends and insulating sides. Voltage and current are the same in both.

Two bounds follow from the heat $VI=\int\tilde{\mathbf J}\cdot\tilde{\mathbf E}\,ds\,d\theta$. By \eqref{eq:ohm} the integrand is $|\tilde{\mathbf J}|^2/\sigma_0$. By \eqref{eq:Jr} and \eqref{eq:Jt} it is also $\sigma_0|\tilde{\mathbf E}|^2/(1+\beta^2)$. Schwarz's inequality, applied across the width and along the length, gives
\begin{align}
I^2&=\Bigl(\int_0^{2\pi}\tilde J_s\,d\theta\Bigr)^2\le2\pi\int_0^{2\pi}\tilde J_s^2\,d\theta
&&\Rightarrow\quad VI\ge\frac{L}{2\pi\sigma_0}I^2, \label{eq:low}\\
V^2&=\Bigl(\int_0^{L}\tilde E_s\,ds\Bigr)^2\le L\int_0^{L}\tilde E_s^2\,ds
&&\Rightarrow\quad VI\ge\frac{2\pi\sigma_0}{(1+\beta^2)L}V^2. \label{eq:up}
\end{align}
Dividing \eqref{eq:low} by $I^2$ and \eqref{eq:up} by $VI$ leads to
\begin{equation}
R(0)\le R_{\rm cut}(B)\le(1+\beta^2)R(0).
\label{eq:bounds}
\end{equation}
For $\beta\ne0$ neither equality can hold. The lower one needs $J_\theta=0$ everywhere, but at the contacts $E_\theta=0$ and hence $J_\theta=\beta J_r$. The upper one needs $E_\theta=0$ everywhere, which would drive current across the cut. The cut reduces the rise without removing it, because the metal contacts still short out the Hall field near them.

One shape can be solved in closed form. If $\ln(b/a)=2\pi$, the rectangle is a square. From its fields, with tildes dropped, form
\begin{equation}
\mathbf J'=\sigma_0\,\hat{\mathbf z}\times\mathbf E,\qquad
\mathbf E'=\hat{\mathbf z}\times\mathbf J/\sigma_0 .
\label{eq:dual}
\end{equation}
The quarter turn makes $\mathbf J'$ free of divergence because $\mathbf E$ is free of curl, and $\mathbf E'$ free of curl because $\mathbf J$ is free of divergence. It also turns contacts into insulating edges and edges into contacts. Since $\mathbf J\times\hat{\mathbf z}=-\hat{\mathbf z}\times\mathbf J$, equation \eqref{eq:ohm} reads $\sigma_0\mathbf E=\mathbf J-\beta\,\hat{\mathbf z}\times\mathbf J$. Taking $\hat{\mathbf z}\times$ of both sides gives
\begin{equation}
\mathbf J'=\sigma_0(\mathbf E'-\beta\,\hat{\mathbf z}\times\mathbf E')
\quad\Rightarrow\quad
\mathbf E'=\frac{\mathbf J'+\beta\,\hat{\mathbf z}\times\mathbf J'}{\sigma_0(1+\beta^2)} ,
\end{equation}
where the inversion uses $\hat{\mathbf z}\times(\hat{\mathbf z}\times\mathbf E')=-\mathbf E'$. The primed fields thus describe a square with conductivity $\sigma_0(1+\beta^2)$ in the reversed field. Their voltage is $I/\sigma_0$ and their current is $\sigma_0V$ in magnitude, so $R'=1/(\sigma_0^2R)$. Write $R=F(\beta)/\sigma_0$. Reflection in the midline between the insulating edges reverses the field and keeps the square, so $F(-\beta)=F(\beta)$. Then
\begin{equation}
\frac{F}{\sigma_0(1+\beta^2)}=\frac{1}{\sigma_0F}
\quad\Rightarrow\quad
\frac{R(B)}{R(0)}=\sqrt{1+\beta^2}.
\label{eq:square}
\end{equation}
This shape needs $b/a=e^{2\pi}\approx535$. Discs with smaller ratios correspond to rectangles shorter than they are wide.

For $b/a=4$ the cut disc was solved numerically by finite elements. The potential is taken as linear on each triangle of a mesh refined towards the cut and the contacts, and continuity of the current is imposed in its weak form. With radii and material fixed, $R(B)/R(0)$ is as follows.

\begin{center}
\begin{tabular}{ccc}
$\beta$ & closed disc & cut disc\\
0.5 & 1.25 & 1.22\\
1.0 & 2.00 & 1.82\\
2.0 & 5.00 & 3.89
\end{tabular}
\end{center}

At $\beta=2$ the cut disc keeps $2.89/4.00=72\,\%$ of the rise. A narrow scratch through a film can therefore distort a mobility obtained from \eqref{eq:mobility}, which would here return $\sqrt{2.89}/2=0.85$ of the true value.

\subsection{A gallium arsenide electron gas}

Take the two-dimensional electron gas of a GaAs/AlGaAs structure at 4.2~K, with rough typical values for a sample of modest quality: $n=3\times10^{11}$~cm$^{-2}$, $\mu=10^5$~cm$^2$/Vs and $m=0.067$ electron masses. The radii are 200 and 800~$\mu$m, the field is 0.2~T and the current is 1~$\mu$A. One tesla is $10^{-4}$~Vs/cm$^2$, so
\begin{equation}
\beta=10^5\times0.2\times10^{-4}=2.0 .
\end{equation}
In atomic units the same product is $2.35\times10^6\times8.51\times10^{-7}=2.00$. With the elementary charge restored, $1/\sigma_0=1/(ne\mu)=208$~$\Omega$, and
\begin{align}
R(0)&=208\ \Omega\times\frac{1.386}{2\pi}=45.9\ \Omega,\\
R(0.2\ \mathrm T)&=(1+2.0^2)\times45.9\ \Omega=230\ \Omega ,
\end{align}
or 0.056 atomic units of resistance ($\hbar/e^2$). The voltage is 0.23~mV. A fit that left out the factor $1+\beta^2$ would assign the sheet one fifth of its true conductivity $\sigma_0$.

By \eqref{eq:spiral} a current line turns through $2.0\times1.386=2.77$~radians, or $159^\circ$, between the contacts. Its length by \eqref{eq:length} is $\sqrt5\times600=1342$~$\mu$m. The circulating current produces $4/5$ of the heat.

\subsection{Effects left out, for these numbers}

\paragraph{Contacts.} A rough value for alloyed contacts is 0.5~$\Omega$\,mm, to be divided by the contact length. The two rings together add
\begin{equation}
R_c=\frac{0.5}{2\pi}\left(\frac1{0.2}+\frac1{0.8}\right)\Omega=0.50\ \Omega .
\end{equation}
If $R_c$ does not depend on field, the measured ratio is $(229.5+0.5)/(45.9+0.5)=4.96$ instead of 5, lower by 0.9\,\%. Even an ideal contact passes a limited number of electron waves. With Fermi wavevector $k_F$ the inner ring admits $2k_Fa$ of them, each with conductance $2e^2/h$, which corresponds to 0.24~$\Omega$ at zero field.

\paragraph{Energy-dependent scattering.} If $\tau$ depends on the energy $\varepsilon$, the Boltzmann equation with $f=f_0-f_0'\,m\mathbf v\cdot\mathbf w(\varepsilon)$ is solved to first order in $\mathbf E$ by a $\mathbf w$ that obeys \eqref{eq:drift} with $\tau(\varepsilon)$. The magnetic force does not act on $f_0'$, since it leaves the energy unchanged. In two dimensions the density of states is constant, and summing the current gives $\mathbf J=-n\langle\mathbf w\rangle$ with weight $-\varepsilon f_0'$. For constant $\tau$ this is the law used above, now for a degenerate gas. In general, with $\omega=B/m$,
\begin{equation}
\frac{R(B)}{R(0)}=\frac{\langle\tau\rangle}{\langle\tau/(1+\omega^2\tau^2)\rangle}.
\label{eq:spread}
\end{equation}
Let $\beta=\omega\langle\tau\rangle$, let $v$ be the variance of $\tau/\langle\tau\rangle$, and let $G(x)=x/(1+x^2)$, for which $G''=2x(x^2-3)/(1+x^2)^3$. Expanding $\langle G(\omega\tau)\rangle\approx G(\beta)+\tfrac12G''(\beta)\beta^2v$ gives, to first order in $v$,
\begin{equation}
\frac{R(B)}{R(0)}\approx(1+\beta^2)\left[1-\frac{\beta^2(\beta^2-3)}{(1+\beta^2)^2}\,v\right].
\label{eq:variance}
\end{equation}
For $\tau\propto\varepsilon^{p}$ and $kT$ well below the Fermi energy $E_F$, the variance is $v\approx p^2\pi^2(kT/E_F)^2/3$. Distant ionized donors scatter mainly through small angles and give $p\approx1.5$. Here $kT/E_F=0.034$, so $v<0.01$ and \eqref{eq:variance} predicts a shift of about $-0.1\,\%$. Numerical integration of \eqref{eq:spread} gives $-0.12\,\%$.

\paragraph{Landau quantization.} The level spacing, $3.5\times10^{-4}$~eV, is close to $kT=3.6\times10^{-4}$~eV. Oscillations with energy are nevertheless averaged out by the thermal factor $X/\sinh X$, $X=2\pi^2kT/(\hbar\omega)$, which is $4\times10^{-8}$. A correction that does not oscillate survives the thermal average. It is of second order in the factor by which collisions damp the modulation of the density of states. It is negligible when small-angle scattering is frequent, as for distant donors, but would reach the percent level at $\beta=2$ if scattering were isotropic. On cooling by a factor of ten, $X\approx2$ and the thermal factor rises to about one half. Whether oscillations then appear depends on the broadening of the levels by collisions, which damps them as well and is strong when small-angle scattering is frequent.

\paragraph{Quantum corrections.} With mean free path $l$, $\sigma_0=k_Fl\,e^2/h$ and $k_Fl=124$. In the diffusive regime, $kT\tau/\hbar\ll1$, electron interactions change the longitudinal conductivity by an amount of order $e^2/(\pi h)$. Relative to $\sigma_0/(1+\beta^2)$ this is $5/(124\pi)=1.3\,\%$. Here $kT\tau/\hbar=2.1$ lies outside that regime, so the figure is only a rough guide and not a computed shift. Weak localization has the field scale $\hbar/(2el^2)=0.4$~mT. It is suppressed at 0.2~T but can affect $R(0)$. Its relative size is of order $1/(124\pi)$, a few tenths of a percent. A reference taken at 4~mT reduces this effect, but the classical rise there, $\beta^2=0.0016$, is of similar size and has to be divided out.

\paragraph{Smaller effects.} The mean free path, 0.90~$\mu$m, is 0.5\,\% of $a$. The circulating current produces $7.5\times10^{-10}$~T at the centre of the hole. For an assumed energy relaxation time of 1~ns, the electrons at the inner ring warm by about $10^{-4}$~K.

\subsection{The model beside real samples}

The chosen density is ordinary for such structures, while the mobility is low: good samples exceed $10^6$~cm$^2$/Vs at this temperature. For the values above, contacts matter at about the 1\,\% level and interactions may do so too, so 230~$\Omega$ deserves no finer digits. This estimate assumes smooth disorder from distant donors. If strong, compact scatterers limit the mobility, the assumption of memoryless collisions fails once $\beta\gtrsim1$: some orbits close without a collision and others return to the same scatterer. For dilute hard discs at $\beta=2$ the fraction of closed orbits is $e^{-3\pi/4}\approx0.1$, and the resistance of the disc exceeds \eqref{eq:main} by about a tenth. If the mobility is raised to $10^6$~cm$^2$/Vs at fixed density, radii and $R_c$, then $\beta=2$ is reached at 0.02~T. The ideal resistances fall tenfold, and the measured ratio becomes $(22.95+0.50)/(4.59+0.50)=4.6$, which is 8\,\% below 5. In that case the contact resistance has to be determined separately before \eqref{eq:mobility} is used. The mean free path is then 9~$\mu$m, or 4.5\,\% of $a$, so the local law is less accurate near the inner ring than in the first example. This estimate leaves out that error, and also the one that uneven density would add.
